\section*{Flatness condition for a plate with different front and back coatings}

\section{Two balances that fail}

A free plate 10 µm thick and 1 mm wide has a 1 µm film on its front and a 0.4 µm film on its back. Each film, if the plate were kept from straining, would push with a force of 200 N per metre of width. The forces look balanced, yet in the linear elastic model below the plate bows by 204 nm, convex towards the front.

The films differ in thickness, so their forces act at different distances from the middle of the plate. Suppose we allow for this by raising the back force in the ratio of those distances, to 211.5 N/m. The plate now bows by 172 nm the other way. The distances are right, but they have been applied to the wrong forces.

\section{The flat plate as a problem in statics}

Let the substrate have thickness $h_s$, the front film $h_f$ and the back film $h_b$. Measure $z$ from the substrate midplane towards the front, and count tension as positive. The layers are uniform and bonded, and the stress is the same in all in-plane directions, $\sigma_{xx}=\sigma_{yy}=\sigma(z)$. The plate is much wider than thick, and we look at its interior, away from the edges.

No outside load acts. Cut the plate along a plane normal to its surface. The part on one side is in equilibrium, so the stress on the cut has neither a resultant force nor a moment:
\begin{equation}
\int\sigma\,dz=0,\qquad \int\sigma z\,dz=0. \label{eq:balance}
\end{equation}

In a flat plate the in-plane strain does not vary with $z$. A uniform layer without a built-in stress gradient then has uniform stress. Write $F_i=\sigma_i h_i$ for the force per width that layer $i$ actually carries in this state. It acts at the layer's centre:
\begin{equation}
z_s=0,\qquad z_f=\frac{h_s+h_f}{2}=\frac{a_f}{2},\qquad
z_b=-\frac{h_s+h_b}{2}=-\frac{a_b}{2},
\end{equation}
with $a_f=h_s+h_f$ and $a_b=h_s+h_b$. The first balance gives $F_s=-F_f-F_b$. This force can be large, but it acts at $z=0$ and has no moment about the midplane. The second balance therefore contains the films alone, $F_fa_f/2-F_ba_b/2=0$, or
\begin{equation}
\boxed{F_f\,(h_s+h_f)=F_b\,(h_s+h_b)} \label{eq:static}
\end{equation}

No elastic modulus has entered. With true stresses and the thicknesses of the strained layers, the condition does not even need small strains. If a film's stress varies through its thickness and has a nonzero resultant, that force acts at the centroid of the stress, and the arm must be changed accordingly. If the resultant is zero, the varying stress can still leave a moment, which must be added to the balance.

Now hold the plate flat by a moment at its rim, leaving it free to stretch in its plane. The moment of the internal stress is
\begin{equation}
m=\tfrac12\left(F_fa_f-F_ba_b\right). \label{eq:m}
\end{equation}
If $m=0$, no holding moment is needed and the plate can be released without bending. If instead the two actual forces are equal, $F_f=F_b=F$, then
\begin{equation}
m=\frac F2\left[(h_s+h_f)-(h_s+h_b)\right]=\frac{F(h_f-h_b)}2 . \label{eq:equalheld}
\end{equation}
Matching stress times thickness is thus sufficient only if the films are equally thick or carry no force.

\section{From mismatch stress to actual stress}

A designer often knows a different quantity: the stress $\sigma_i^*$ that a film would carry with the substrate at zero strain. Call it the mismatch stress, and $F_i^*=\sigma_i^*h_i$ the mismatch force. For the substrate $F_s^*=0$ by definition. When the plate is freed, the films strain the substrate and their own stresses change.

Take isotropic linear elastic layers. With no normal stress, Hooke's law for equal in-plane stresses reads $\varepsilon=(\sigma-\nu\sigma)/E$. Hence $\sigma=M\varepsilon$, with biaxial modulus $M=E/(1-\nu)$. Adding the mismatch stress gives
\begin{equation}
\sigma_i(z)=\sigma_i^*+M_i(\varepsilon_0+\kappa z). \label{eq:law}
\end{equation}

The linear strain follows from the displacements $u_x=x(\varepsilon_0+\kappa z)$, $u_y=y(\varepsilon_0+\kappa z)$ and, apart from a part depending on $z$ alone, $w=-\kappa(x^2+y^2)/2$. The shear strain vanishes because $\partial u_x/\partial z=\kappa x$ cancels $\partial w/\partial x=-\kappa x$, and likewise for $y$. Positive $\kappa$ lowers the rim relative to the centre: the plate is convex towards the front. From centre to rim of a disc of diameter $L$, or along a midline of a square of side $L$ (whose corners drop twice as far), the bow is
\begin{equation}
\delta=\frac{\kappa}{2}\left(\frac L2\right)^2=\frac{\kappa L^2}{8}. \label{eq:bow}
\end{equation}

If a film is grown on a substrate that already has strain $\varepsilon_g$, and has stress $\sigma_g$ there, equation~\eqref{eq:law} gives $\sigma^*=\sigma_g-M\varepsilon_g$. The stress at growth is then not yet the mismatch stress. Here $\varepsilon_g$ is the strain at the growing surface at the moment each part of the film is laid down. It is a single number only if the substrate is kept from bending and stretching during growth. On a free plate already bent by its first film, it depends on height and changes as the second film thickens, so $\sigma^*$ varies through that film.

\section{Curvature of the free plate}

Define the stretching stiffnesses $A_i=M_ih_i$, their sum $A=A_s+A_f+A_b$, and the stiffness-weighted centroid
\begin{equation}
\bar z=\frac1A\sum_iA_iz_i=\frac{A_fa_f-A_ba_b}{2A}. \label{eq:zbar}
\end{equation}
Write the strain as $\bar\varepsilon+\kappa(z-\bar z)$, where $\bar\varepsilon=\varepsilon_0+\kappa\bar z$. In the force balance the $\kappa$ term drops out, because $\sum_iA_i(z_i-\bar z)=0$:
\begin{equation}
F_f^*+F_b^*+A\bar\varepsilon=0
\quad\Longrightarrow\quad
\bar\varepsilon=-\frac{F_f^*+F_b^*}{A}. \label{eq:strain}
\end{equation}

Since the resultant force is zero, the moment may be taken about any height. About $\bar z$ the term in $\bar\varepsilon$ vanishes for the same reason, leaving
\begin{equation}
F_f^*(z_f-\bar z)+F_b^*(z_b-\bar z)
+\kappa\sum_iM_i\int_i(z-\bar z)^2dz=0 .
\end{equation}
In each layer put $z-\bar z=(z_i-\bar z)+\zeta$, with $\zeta$ running from $-h_i/2$ to $h_i/2$. The term linear in $\zeta$ integrates to zero and $\int\zeta^2d\zeta=h_i^3/12$. The sum is therefore the bending stiffness
\begin{equation}
D=\sum_iA_i\left[(z_i-\bar z)^2+\frac{h_i^2}{12}\right], \label{eq:D}
\end{equation}
and
\begin{equation}
\kappa=-\frac{F_f^*(z_f-\bar z)+F_b^*(z_b-\bar z)}{D}. \label{eq:kappa}
\end{equation}

A single thin tensile film on the front is a useful limit. Then $z_f-\bar z\to h_s/2$ and $D\to M_sh_s^3/12$, so $\kappa\to-6F_f^*/(M_sh_s^2)$. This is the Stoney formula; the minus sign says that tension makes the coated face concave.

\section{Flatness in terms of mismatch forces}

Setting $\kappa=0$ gives $F_f^*(z_f-\bar z)=F_b^*(\bar z-z_b)$. Multiply both arms by $2A$ and insert equation~\eqref{eq:zbar}:
\begin{align}
2A(z_f-\bar z)&=a_f(A_s+A_f+A_b)-A_fa_f+A_ba_b\nonumber\\
&=A_sa_f+A_b(a_f+a_b),\\
2A(\bar z-z_b)&=A_fa_f-A_ba_b+a_b(A_s+A_f+A_b)\nonumber\\
&=A_sa_b+A_f(a_f+a_b).
\end{align}
The condition is therefore
\begin{equation}
\boxed{F_f^*[A_sa_f+A_b(a_f+a_b)]
=F_b^*[A_sa_b+A_f(a_f+a_b)]} \label{eq:mismatch}
\end{equation}

This is the static condition in other variables. In the flat state $F_i=F_i^*+A_i\bar\varepsilon$. With equations~\eqref{eq:strain} and \eqref{eq:zbar},
\begin{align}
F_fa_f-F_ba_b
&=F_f^*a_f-F_b^*a_b+\bar\varepsilon(A_fa_f-A_ba_b)\nonumber\\
&=F_f^*a_f-F_b^*a_b-2\bar z(F_f^*+F_b^*)\nonumber\\
&=2\left[F_f^*(z_f-\bar z)+F_b^*(z_b-\bar z)\right].
\end{align}
The left side is $2m$, so equation~\eqref{eq:kappa} also says $\kappa=-m/D$: a plate released from the flat state bends under the moment that had been held.

The static weights may be put on the mismatch forces when $\bar z=0$, that is, when $A_fa_f=A_ba_b$. Otherwise, unless $F_f^*+F_b^*=0$, the relaxation of the films matters.

\subsection*{Equal moduli: the weights change places}

Let all three moduli equal $M$. The left bracket of equation~\eqref{eq:mismatch}, divided by $M$, is
\begin{align}
&h_s(h_s+h_f)+h_b(2h_s+h_f+h_b)\nonumber\\
&\quad=(h_s+h_b)^2+h_f(h_s+h_b)\nonumber\\
&\quad=(h_s+h_b)(h_s+h_f+h_b).
\end{align}
The right bracket follows by exchanging $f$ and $b$. The common total thickness cancels:
\begin{equation}
F_f^*(h_s+h_b)=F_b^*(h_s+h_f).
\end{equation}
Each mismatch force is weighted with the thickness of the \emph{other} film. The geometry shows why. The centroid is now the middle of the whole stack, and the centre of the front film lies $(h_s+h_f+h_b)/2-h_f/2=(h_s+h_b)/2$ from it. Thickening a film moves its own centre and the centroid outwards by the same distance, so its own arm is unchanged while the arm of the other film grows.

\subsection*{Thin films: two corrections of the same order}

Let both films be thin, with common modulus $M$ and equal mismatch forces $F^*$. Equation~\eqref{eq:kappa} becomes $\kappa D=-F^*(z_f+z_b-2\bar z)$. Here $z_f+z_b=(h_f-h_b)/2$. To first order in film thickness, $a_f$ and $a_b$ in $\bar z$ may be replaced by $h_s$, and $A$ by $M_sh_s$, so $2\bar z\simeq(M/M_s)(h_f-h_b)$. Hence
\begin{equation}
\kappa D\simeq-F^*(h_f-h_b)\left(\frac12-\frac M{M_s}\right).
\end{equation}
The first term comes from the position of the films, the second from their relaxation. Both are linear in $h_f-h_b$, so thinning the films does not make the second negligible beside the first. It is negligible for films much softer than the substrate. At $M=M_s/2$ the two cancel to this order, and for stiffer films the bow changes sign.

\section{Why the flat state does not buckle}

Compressed films might suggest that a flat plate could buckle. Start from the flat state with stress $\sigma(z)$, and add a membrane strain tensor $e$ and a curvature tensor $k$, so that the extra in-plane strain is $e+zk$. For moderate slopes $e$ includes the stretching $\tfrac12\partial_\alpha w\,\partial_\beta w$ caused by deflection. The energy change per area is
\begin{equation}
\Delta U=\operatorname{tr}e\int\sigma\,dz+\operatorname{tr}k\int\sigma z\,dz
+\int q(e+zk)\,dz .
\end{equation}
Both linear terms vanish by equation~\eqref{eq:balance}. For principal extra strains $e_1,e_2$ the elastic energy density is
\begin{equation}
q=\frac{E}{2(1-\nu^2)}\left(e_1^2+e_2^2+2\nu e_1e_2\right),
\end{equation}
which is positive for $|\nu|<1$ unless both strains vanish. Thus $\Delta U>0$ unless $e=k=0$, and the flat state is the energy minimum of the bonded plate. The compression in the films is offset by tension in the substrate, so the plate as a whole has no compressive resultant to drive buckling. A clamped rim can supply such a resultant, and the argument then fails. Peeling of a film, and short-wave wrinkling of a stiff film on a much softer substrate, involve strains that are not of the form $e+zk$ and are separate questions.

\section{A coated micromirror}

Take round parameters: $h_s=10$, $h_f=1$ and $h_b=0.4$ µm; $M_s=180$, $M_f=100$ and $M_b=200$ GPa; $\sigma_f^*=-200$ MPa; $L=1$ mm. The back stress is to be chosen, and the permitted bow is set at 60 nm. Then $F_f^*=-200$ N/m, and the stiffnesses $A_s,A_f,A_b$ are 1800, 100 and 80 kN/m. The arms are $a_f=11$ and $a_b=10.4$ µm, so
\begin{equation}
\bar z=\frac{100(11)-80(10.4)}{2(1980)}=0.0677\ \text{µm}.
\end{equation}
The film centres lie 5.4323 µm above and 5.2677 µm below this height. Equation~\eqref{eq:D} gives $D=20.19$ µN\,m.

For equal mismatch forces,
\begin{equation}
\kappa=\frac{200(5.4323-5.2677)}{20.19}\simeq1.63\ \text{m}^{-1},
\end{equation}
and equation~\eqref{eq:bow} gives the 204 nm of the opening. The exact condition requires
\begin{equation}
\frac{F_b^*}{F_f^*}=\frac{1800(11)+80(21.4)}{1800(10.4)+100(21.4)}=1.0313,
\end{equation}
whereas the static weights have the ratio $11/10.4=1.0577$. Four choices of back film, with everything else fixed, compare as follows.

\begin{center}
\begin{tabular}{lrr}
Rule & $F_b^*$ (N/m) & Bow (nm)\\
Equal mismatch forces & $-200.0$ & $204$\\
Equal actual forces, held flat & $-196.0$ & $334$\\
Static weights on $F^*$ & $-211.5$ & $-172$\\
Equation \eqref{eq:mismatch} & $-206.3$ & $0$
\end{tabular}
\end{center}

In the second row each film carries $-180$ N/m while the plate is held flat. By equation~\eqref{eq:equalheld}, $m=-180(0.6)/2=-54$ µN, so $\kappa=54/20.19=2.67$ m$^{-1}$ after release.

In the last row the back mismatch stress is $-516$ MPa. The flat-state strain is $406.25/(1.98\times10^6)=2.05\times10^{-4}$. It relieves the front film by 20.5 N/m and the back film by 16.4 N/m, leaving $F_f=-179.5$ and $F_b=-189.8$ N/m. Now the static weights apply: $179.5\times11$ and $189.8\times10.4$ both give 1.974 mN. The substrate carries the opposing $+369.3$ N/m.

\section{What limits the balance in use}

For the sizes assumed in this section, temperature is the largest disturbance. Let the front film expand by $2\times10^{-6}$ K$^{-1}$ less than the substrate, and the back film by $1\times10^{-6}$ K$^{-1}$ more. On warming by 50 K the mismatch stresses change by $-M_i\Delta\alpha_i\Delta T$, which is $+10$ MPa in front and $-10$ MPa behind. The force changes, $+10$ and $-4$ N/m, bend the plate the same way, and the bow is $-467$ nm. The response is linear, so about 6 K uses up the 60 nm. A metal reflector can expand by $10\times10^{-6}$ K$^{-1}$ more than silicon, or by still more. With that difference in front and the rest unchanged, about 2 K is enough. If the moduli stay constant, a plate that is flat at one temperature remains flat at others only when the thermal force changes themselves satisfy equation~\eqref{eq:mismatch}.

A back stress 1\% larger in magnitude gives $-67$ nm, already over the limit. Suppose the front compression varies linearly, from 10\% below its mean at the substrate to 10\% above it at the outer face. This adds a moment $0.1\,\sigma_f^*h_f^2/6$ and a bow of 21 nm. An extra tensile surface stress of 1 N/m on the front face gives $-37$ nm.

Near a free edge the in-plane stress normal to the end face must fall to zero, and the plate formulas do not hold. A plane-strain finite-element calculation was made for a strip of half-length 60 µm with the flat design's mismatch stresses, $\nu=0.25$ and plane-strain moduli equal to the $M_i$. In this strip the height of the front face differs from that at its centre by at most 2.95 nm, and halving the elements changes this by 0.02 nm. The mirror's layers, whose biaxial moduli are $M_i$, have the lower plane-strain moduli $M_i/(1+\nu)$. For given stresses and $\nu$, the edge displacements scale inversely with the moduli, so the corresponding height difference for the mirror is 1.25 times larger, about 3.7 nm. The height difference exceeds 1\% of its maximum only within about 12 µm of the edge, about one plate thickness.

The elastic energy stored in the flat plate, $\sum_i\sigma_i^2h_i/M_i$, is 0.85 J/m$^2$. Without outside work, detaching a large area cannot release more than this per unit area. An interface that needs more energy than that is safe from such peeling in this state; a change of temperature changes the stresses and with them the bound.

These parameters lie in the rough range of coated silicon micromirrors, where plates of order 10 µm and film stresses of order 100 MPa occur. The back stress of $-516$ MPa is on the high side, and holding it to 1\% is demanding. Real mirrors also change temperature, which with the assumed expansion differences moves the bow from zero to $-467$ nm for 50 K. They hang on hinges or frames as well, which can supply forces and moments absent here. The films have also been taken as elastic with fixed mismatch stresses; metal films in particular can yield, creep or relax with time and thermal cycling, and the balance then drifts. For a nearly free plate at a steady temperature, equation~\eqref{eq:mismatch} sets the target for the back film, and equation~\eqref{eq:static} applies to the forces present once the plate is flat.
